# Terrace-width variance for entropic step repulsion: surmise and exact law: test program

```python
"""
Result under test: for non-crossing surface steps without energetic interaction,
the Wigner surmise P(s) = (32/pi^2) s^2 exp(-4 s^2/pi) has variance 3 pi/8 - 1.
It is the exact gap law of TWO steps in a harmonic trough, and an approximation
to the gap law of an infinite train of steps (free fermions).

Symbols: s = terrace width / mean width; g = step stiffness (energy/length);
A = strength of an elastic repulsion A/x^2 per unit step length;
A_red = A g/(kT)^2; beta = contact exponent of the gap law;
E(s) = probability that an interval of length s holds no step.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, toeplitz
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import gammaln

pi = np.pi
target = 3 * pi / 8 - 1


# ---------- surmise: normalisation, mean and variance by quadrature ----------
def surmise(s):
    return 32 / pi**2 * s**2 * np.exp(-4 * s**2 / pi)


def surmise_average(f):
    return quad(lambda s: f(s) * surmise(s), 0, 12, epsabs=1e-12)[0]


norm = surmise_average(lambda s: 1.0)
mean = surmise_average(lambda s: s)
var_surmise = surmise_average(lambda s: (s - 1)**2)
fourth = surmise_average(lambda s: (s - 1)**4)
assert abs(norm - 1) < 1e-9 and abs(mean - 1) < 1e-9
assert abs(var_surmise - target) < 1e-9


# ---------- two non-crossing steps in a harmonic trough, diagonalized ----------
def two_steps_in_trough(n=101, half_width=5.0):
    """Units kT = g = trough stiffness = 1; wavefunction zero at x1 = x2."""
    x = np.linspace(-half_width, half_width, n)
    h = x[1] - x[0]
    i, j = np.triu_indices(n, 1)
    index = -np.ones((n + 1, n + 1), dtype=int)
    index[i, j] = np.arange(len(i))
    hop = sparse.csr_matrix((len(i), len(i)))
    for di, dj in ((1, 0), (0, 1)):
        to = index[i + di, j + dj]
        ok = to >= 0
        src = np.arange(len(i))[ok]
        hop = hop + sparse.csr_matrix((np.ones(len(src)), (src, to[ok])),
                                      shape=hop.shape)
    ham = (sparse.diags(2 / h**2 + 0.5 * (x[i]**2 + x[j]**2))
           - (hop + hop.T) / (2 * h**2))
    energy, vec = eigsh(ham.tocsc(), k=1, sigma=0.0)
    weight = vec[:, 0]**2
    gap = x[j] - x[i]
    m1, m2 = weight @ gap, weight @ gap**2
    return energy[0], m1, m2 / m1**2 - 1


trough_energy, trough_mean, trough_var = two_steps_in_trough()
assert abs(trough_energy - 2) < 5e-3          # finite-difference error ~ h^2
assert abs(trough_mean - np.sqrt(8 / pi)) < 5e-3
assert abs(trough_var - target) < 1e-3


# ---------- many steps: lattice transfer matrix against the sine product -------
def walker_ground_state(length, number):
    """Each step stays or moves by +1 per row (co-moving frame), no overlap."""
    states = list(combinations(range(length), number))
    where = {st: k for k, st in enumerate(states)}
    transfer = np.zeros((len(states), len(states)))
    for st in states:
        for move in product((0, 1), repeat=number):
            new = tuple(sorted((p + m) % length for p, m in zip(st, move)))
            if len(set(new)) == number:
                transfer[where[new], where[st]] += 1
    values, vectors = np.linalg.eig(transfer)
    top = np.argmax(values.real)
    numeric = np.abs(vectors[:, top])
    numeric /= np.linalg.norm(numeric)
    sines = np.array([np.prod([np.sin(pi * (b - a) / length)
                               for a, b in combinations(st, 2)]) for st in states])
    sines /= np.linalg.norm(sines)
    k = 2 * pi / length * (np.arange(number) - (number - 1) / 2)
    fermion_value = np.prod(2 * np.cos(k / 2))
    return np.max(np.abs(numeric - sines)), values[top].real, fermion_value


walker_error = 0.0
for number in (3, 4):
    err, value, fermion_value = walker_ground_state(10, number)
    walker_error = max(walker_error, err)
    assert err < 1e-9 and abs(value - fermion_value) < 1e-9


# ---------- void probability and exact gap law of the infinite train ----------
nodes, weights = np.polynomial.legendre.leggauss(30)
long_nodes, long_weights = np.polynomial.legendre.leggauss(80)


def void_infinite(s):
    x = 0.5 * s * (nodes + 1)
    w = np.sqrt(0.5 * s * weights)
    kernel = np.sinc(x[:, None] - x[None, :])
    return np.linalg.det(np.eye(len(x)) - w[:, None] * kernel * w[None, :])


def void_ring(s, number):
    k = np.arange(number)
    overlap = s / number * np.sinc((k[:, None] - k[None, :]) * s / number)
    return np.linalg.det(np.eye(number) - overlap)


def variance_from_void(void, upper):
    s = 0.5 * upper * (long_nodes + 1)
    return upper * sum(w * void(t) for w, t in zip(long_weights, s)) - 1


var_exact = variance_from_void(void_infinite, 6.0)
var_ring = {n: variance_from_void(lambda s: void_ring(s, n), min(n, 6.0))
            for n in (3, 21, 41)}
extrapolated = (41**2 * var_ring[41] - 21**2 * var_ring[21]) / (41**2 - 21**2)
assert abs(extrapolated - var_exact) < 5e-5   # remaining error ~ 1/N^4


def gap_density_exact(s, h=0.01):
    e = [void_infinite(s + m * h) for m in (-2, -1, 0, 1, 2)]
    return (-e[0] + 16 * e[1] - 30 * e[2] + 16 * e[3] - e[4]) / (12 * h**2)


contact_numeric = gap_density_exact(0.05) / 0.05**2
assert abs(contact_numeric / (pi**2 / 3) - 1) < 5e-3   # next term is 0.33 %
s_grid = np.arange(0.05, 3.001, 0.05)
density_gap = np.array([gap_density_exact(s) - surmise(s) for s in s_grid])
worst = np.argmax(np.abs(density_gap))
assert abs(density_gap[worst]) < 0.02


# ---------- three kinked steps on a ring: is the stiffness irrelevant? --------
def kinked_ring(length, kink_weight):
    """Moves -1, 0, +1 per row with weights w, 1, w; returns the gap variance
    from the transfer matrix and from the continuum sine product."""
    a, b = np.meshgrid(np.arange(1, length), np.arange(1, length), indexing="ij")
    keep = a + b < length
    a, b = a[keep], b[keep]
    index = -np.ones((length + 4, length + 4), dtype=int)
    index[a + 2, b + 2] = np.arange(len(a))
    rows, cols, vals = [], [], []
    for d in product((-1, 0, 1), repeat=3):
        to = index[a + d[1] - d[0] + 2, b + d[2] - d[1] + 2]
        ok = to >= 0
        rows.append(to[ok])
        cols.append(np.arange(len(a))[ok])
        vals.append(np.full(ok.sum(), float(kink_weight)**np.count_nonzero(d)))
    transfer = sparse.csc_matrix(
        (np.concatenate(vals), (np.concatenate(rows), np.concatenate(cols))),
        shape=(len(a), len(a)))
    vec = eigsh(transfer, k=1, sigma=(1 + 2 * kink_weight)**3)[1][:, 0]
    sines = (np.sin(pi * a / length) * np.sin(pi * b / length)
             * np.sin(pi * (a + b) / length))
    result = []
    for psi in (vec, sines):
        p = psi**2 / np.sum(psi**2)
        result.append(p @ (3 * a / length)**2 - 1)
    return result


rough_90, sine_90 = kinked_ring(90, 1.0)
rough_45, sine_45 = kinked_ring(45, 1.0)
stiff_90, _ = kinked_ring(90, 0.05)
shift_90, shift_45 = rough_90 / sine_90 - 1, rough_45 / sine_45 - 1
shift_stiff = stiff_90 / sine_90 - 1
assert abs(sine_90 - var_ring[3]) < 1e-4      # gap sum against void determinant
assert abs(shift_90) < 0.1 and 1.7 < shift_45 / shift_90 < 2.3
assert abs(shift_stiff) < abs(shift_90)

# ---------- one step between frozen neighbours ----------
x_frozen = np.linspace(0, 2, 2001)[1:-1]
h = x_frozen[1] - x_frozen[0]
psi = eigh_tridiagonal(np.full(len(x_frozen), 2 / h**2),
                       np.full(len(x_frozen) - 1, -1 / h**2),
                       select="i", select_range=(0, 0))[1][:, 0]
var_frozen = psi**2 @ (x_frozen - 1)**2
assert abs(var_frozen - (1 / 3 - 2 / pi**2)) < 1e-5


# ---------- elastic repulsion ----------
def variance_of_beta(beta):
    b = np.exp(2 * (gammaln(beta / 2 + 1) - gammaln((beta + 1) / 2)))
    return (beta + 1) / (2 * b) - 1


def beta_of(a_red):
    return 1 + np.sqrt(1 + 4 * a_red)


def repelled_pair(a_red, h=0.01, upper=9.0):
    s = np.arange(h, upper, h)
    vec = eigh_tridiagonal(2 / h**2 + a_red / s**2 + s**2,
                           np.full(len(s) - 1, -1 / h**2),
                           select="i", select_range=(0, 0))[1][:, 0]
    p = vec**2
    return (p @ s**2) / (p @ s)**2 - 1


assert abs(variance_of_beta(beta_of(0.0)) - target) < 1e-12

# ---------- worked example: vicinal Si(111), rough typical inputs ----------
temperature = 1173.0      # K
width = 10.0              # nm, mean terrace width
stiffness = 0.3           # eV/nm
height = 0.314            # nm
row = 0.333               # nm
repulsion = 0.04          # eV nm
kT = constants.k * temperature / constants.e
miscut = np.degrees(np.arctan(height / width))
collision = stiffness * width**2 / kT
alpha = 8 / (pi * width**2)
trough = (alpha * kT)**2 / stiffness
a_red = repulsion * stiffness / kT**2
beta = beta_of(a_red)
var_elastic = variance_of_beta(beta)
var_elastic_diag = repelled_pair(a_red)
assert abs(var_elastic - var_elastic_diag) < 1e-3
A_ten = brentq(lambda A: variance_of_beta(beta_of(A * stiffness / kT**2))
               - 0.9 * target, 0, 0.1)

# discreteness: free fermions on lattice sites, density = row / width
rho = row / width
n_max = int(6 / rho)
void_lattice = np.array([1.0] + [
    np.linalg.det(np.eye(n) - toeplitz(rho * np.sinc(rho * np.arange(n))))
    for n in range(1, n_max + 1)])
n_gap = np.arange(1, n_max)
p_gap = (void_lattice[:-2] - 2 * void_lattice[1:-1] + void_lattice[2:]) / rho
assert abs(p_gap.sum() - 1) < 1e-8 and abs(p_gap @ n_gap * rho - 1) < 1e-8
var_lattice = p_gap @ (n_gap * rho)**2 - 1
assert abs(var_lattice - var_exact) < rho**2

samples = (fourth - target**2) / (var_exact - target)**2

print(f"Surmise: norm {norm:.8f}, mean {mean:.8f}")
print(f"Surmise variance, quadrature: {var_surmise:.6f}")
print(f"3 pi/8 - 1: {target:.6f}")
print(f"Two steps in trough, diagonalized: variance {trough_var:.5f}")
print(f"  energy {trough_energy:.4f} (formula 2), mean gap {trough_mean:.4f}")
print(f"  mean gap from formula sqrt(8/pi): {np.sqrt(8 / pi):.4f}")
print(f"Lattice walkers, largest error of sine product: {walker_error:.1e}")
print(f"Infinite train, exact free-fermion variance: {var_exact:.6f}")
print(f"  extrapolated from rings of 21 and 41 steps: {extrapolated:.6f}")
print(f"  surmise relative to it: {100 * (target / var_exact - 1):.2f} %")
print(f"Ring of 3 steps: void determinant {var_ring[3]:.6f}")
print(f"  direct gap sum {sine_90:.6f}")
print(f"P/s^2 at s = 0.05, exact law: {contact_numeric:.4f}")
print(f"  contact limits: exact {pi**2 / 3:.4f}, surmise {32 / pi**2:.4f}")
print(f"Largest exact-minus-surmise density: {density_gap[worst]:.4f}"
      f" at s = {s_grid[worst]:.2f}")
print(f"Frozen neighbours: variance {var_frozen:.5f}")
print("Example: vicinal Si(111), rough typical inputs")
print(f"  temperature {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"  mean terrace width {width:.1f} nm, stiffness {stiffness:.2f} eV/nm")
print(f"  step height {height:.3f} nm, row spacing {row:.3f} nm")
print(f"  miscut {miscut:.2f} degrees")
print(f"  rms width fluctuation, surmise: {width * np.sqrt(target):.3f} nm")
print(f"  rms width fluctuation, exact: {width * np.sqrt(var_exact):.3f} nm")
print(f"  collision length along step: {collision:.0f} nm")
print(f"  slope, width/collision length: {width / collision:.4f}")
print(f"  trough stiffness kappa: {trough:.3e} eV/nm^3")
print("Neglected effects (contact rule: model steps, not the example)")
print(f"  elastic A = {repulsion:.3f} eV nm: A_red {a_red:.3f}, beta {beta:.3f}")
print(f"  variance with elastic repulsion: {var_elastic:.4f}")
print(f"    by diagonalization: {var_elastic_diag:.4f}")
print(f"    change from entropic value: {100 * (var_elastic / target - 1):.1f} %")
print(f"    rms width fluctuation: {width * np.sqrt(var_elastic):.3f} nm")
print(f"  A that lowers the variance by 10 %: {A_ten:.5f} eV nm")
print(f"  lattice fermions at this width: variance {var_lattice:.6f}")
print(f"  contact rule, 3 steps, width 30 rows, w = 1: {100 * shift_90:.2f} %")
print(f"    same, width 15 rows, w = 1: {100 * shift_45:.2f} %")
print(f"    same, width 30 rows, w = 0.05: {100 * shift_stiff:.3f} %")
print(f"Independent widths to tell surmise from exact (1 sigma): {samples:.0f}")
print("ALL CHECKS PASSED")
```

Output:

```
Surmise: norm 1.00000000, mean 1.00000000
Surmise variance, quadrature: 0.178097
3 pi/8 - 1: 0.178097
Two steps in trough, diagonalized: variance 0.17816
  energy 1.9981 (formula 2), mean gap 1.5944
  mean gap from formula sqrt(8/pi): 1.5958
Lattice walkers, largest error of sine product: 4.2e-16
Infinite train, exact free-fermion variance: 0.179994
  extrapolated from rings of 21 and 41 steps: 0.179994
  surmise relative to it: -1.05 %
Ring of 3 steps: void determinant 0.158041
  direct gap sum 0.158041
P/s^2 at s = 0.05, exact law: 3.2791
  contact limits: exact 3.2899, surmise 3.2423
Largest exact-minus-surmise density: -0.0052 at s = 1.10
Frozen neighbours: variance 0.13069
Example: vicinal Si(111), rough typical inputs
  temperature 1173 K, kT = 0.1011 eV
  mean terrace width 10.0 nm, stiffness 0.30 eV/nm
  step height 0.314 nm, row spacing 0.333 nm
  miscut 1.80 degrees
  rms width fluctuation, surmise: 4.220 nm
  rms width fluctuation, exact: 4.243 nm
  collision length along step: 297 nm
  slope, width/collision length: 0.0337
  trough stiffness kappa: 2.209e-05 eV/nm^3
Neglected effects (contact rule: model steps, not the example)
  elastic A = 0.040 eV nm: A_red 1.174, beta 3.387
  variance with elastic repulsion: 0.1197
    by diagonalization: 0.1197
    change from entropic value: -32.8 %
    rms width fluctuation: 3.459 nm
  A that lowers the variance by 10 %: 0.00625 eV nm
  lattice fermions at this width: variance 0.179994
  contact rule, 3 steps, width 30 rows, w = 1: 1.42 %
    same, width 15 rows, w = 1: 2.86 %
    same, width 30 rows, w = 0.05: 0.155 %
Independent widths to tell surmise from exact (1 sigma): 18589
ALL CHECKS PASSED
```
